# Optical Sum Rule and Kohn's Drude Weight for a Single Band: verification in Python

```python
"""Optical sum rule and Kohn's Drude weight for one band with nearest-neighbour hopping.

Result under test (atomic units, volume V, lattice spacing a):
    integral_0^inf sigma1 d(omega) = (pi a^2 / 2V) <-T>
    D = (pi a^2 / V) d^2 E0 / d phi^2,  where sigma1 = D delta(omega) + regular part
T   : kinetic energy, -t sum (c+_{j+1} c_j + h.c.), both spins
phi : Peierls phase per bond; E0(phi) : ground energy of the ring
W   : dH/dphi at phi = 0; the total current operator is a*W
F   : forward hopping operator, sum of c+_{j+1} c_j over bonds and spins
Weights are given as energies (eV): total <-T>, Drude part E0'', and absorption
part sum_n 2 |W_n0|^2 / (E_n - E_0).  Times are in hbar/eV.
"""
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy import constants as const

HOP = 0.4            # eV
REPULSION = 3.2      # eV
SPACING = 4.0        # angstrom
CROSS_SECTION = 36.0  # angstrom^2 per chain
STEP = 0.01          # phase step per bond for the energy curvature


def forward_hops(sites, per_spin, amplitudes, distance=1):
    """Sum over j and spin of amplitude_j c+_{j+distance} c_j, with fermion signs."""
    states = list(combinations(range(sites), per_spin))
    index = {state: i for i, state in enumerate(states)}
    single = sp.lil_matrix((len(states), len(states)), dtype=complex)
    for column, state in enumerate(states):
        for position, start in enumerate(state):
            end = (start + distance) % sites
            if end in state:
                continue
            rest = [s for s in state if s != start]
            sign = (-1) ** (position + sum(s < end for s in rest))
            row = index[tuple(sorted(rest + [end]))]
            single[row, column] += sign * amplitudes[start]
    single = single.tocsr()
    unit = sp.identity(len(states), format="csr")
    return (sp.kron(single, unit) + sp.kron(unit, single)).tocsr()


def occupations(sites, per_spin):
    states = list(combinations(range(sites), per_spin))
    table = np.zeros((len(states), sites))
    for i, state in enumerate(states):
        table[i, list(state)] = 1.0
    return table


def double_occupancy(sites, per_spin):
    table = occupations(sites, per_spin)
    return (table @ table.T).ravel()


def hamiltonian(F, doubles, phase=0.0, repulsion=REPULSION):
    forward = np.exp(1j * phase) * F
    return (-HOP * (forward + forward.conj().T)
            + sp.diags(repulsion * doubles)).tocsr()


def ground(H):
    """Lowest energy and state."""
    if H.shape[0] <= 500:
        energies, vectors = np.linalg.eigh(H.toarray())
        return energies[0], vectors[:, 0]
    start = np.random.default_rng(1).normal(size=H.shape[0]).astype(complex)
    energies, vectors = eigsh(H, k=1, which="SA", v0=start, tol=0)
    return energies[0], vectors[:, 0]


def second_derivative(e0, e1, e2):
    """Fourth-order difference for a function even in the phase."""
    return (32 * e1 - 2 * e2 - 30 * e0) / (12 * STEP**2)


def flux_energies(F, doubles, repulsion=REPULSION):
    return [ground(hamiltonian(F, doubles, n * STEP, repulsion))[0] for n in range(3)]


def absorption(F, doubles, repulsion=REPULSION):
    """<-T>, excitation energies, absorption weights and ground state at zero phase."""
    H = hamiltonian(F, doubles, 0.0, repulsion).toarray().real
    hops = F.toarray().real
    energies, vectors = np.linalg.eigh(H)
    excitation = energies[1:] - energies[0]
    assert excitation[0] > 1e-3          # nondegenerate ground state
    state = vectors[:, 0]
    minus_kinetic = 2 * HOP * state @ (hops @ state)
    elements = HOP * vectors[:, 1:].T @ (hops @ state - hops.T @ state)
    return minus_kinetic, excitation, 2 * elements**2 / excitation, state


# --- half-filled ring of six sites
F6 = forward_hops(6, 3, np.ones(6))
d6 = double_occupancy(6, 3)
E6 = flux_energies(F6, d6)
drude6 = second_derivative(*E6)
total6, exc6, weight6, state6 = absorption(F6, d6)
assert abs(drude6 + weight6.sum() - total6) < 1e-5
first6 = exc6[weight6 > 1e-6 * total6][0]
assert first6 > REPULSION / 2
strongest6 = exc6[np.argmax(weight6)]
strongest_weight6 = weight6[abs(exc6 - strongest6) < 1e-6].sum()

# --- the same phase collected on a single bond gives the same energy
phase = 0.13
one_bond = np.ones(6, dtype=complex)
one_bond[-1] = np.exp(6j * phase)
gauge_difference = (ground(hamiltonian(F6, d6, phase))[0]
                    - ground(hamiltonian(forward_hops(6, 3, one_bond), d6))[0])
assert abs(gauge_difference) < 1e-9

# --- real-time response to a field pulse that leaves a small constant phase
kick = 1e-3
levels, modes = np.linalg.eigh(hamiltonian(F6, d6, kick).toarray())
forward = 1j * np.exp(1j * kick) * F6.toarray()
current_operator = -HOP * (forward + forward.conj().T)
current_modes = modes.conj().T @ current_operator @ modes
times = np.linspace(0.0, 200.0, 2001)
coefficients = (modes.conj().T @ state6)[:, None] * np.exp(-1j * np.outer(levels, times))
response = np.sum(coefficients.conj() * (current_modes @ coefficients), axis=0).real / kick
predicted = drude6 + np.cos(np.outer(times[:101], exc6)) @ weight6
response_error = np.max(abs(response[:101] - predicted))
assert response_error < 1e-4
assert abs(response[0] - total6) < 1e-5
window = np.sin(np.pi * times / times[-1]) ** 2
lasting = np.sum(window * response) / np.sum(window)
assert abs(lasting - drude6) < 1e-4

# --- no interaction: all weight is Drude weight
free_total, _, free_weight, _ = absorption(F6, d6, 0.0)
free_drude = second_derivative(*flux_energies(F6, d6, 0.0))
band = np.sort(-2 * HOP * np.cos(2 * np.pi * np.arange(6) / 6))
assert abs(free_total + 2 * band[:3].sum()) < 1e-9
assert free_weight.sum() < 1e-12 and abs(free_drude - free_total) < 1e-5

# --- six electrons on seven sites
F7 = forward_hops(7, 3, np.ones(7))
d7 = double_occupancy(7, 3)
E7 = flux_energies(F7, d7)
drude7 = second_derivative(*E7)
total7, exc7, weight7, _ = absorption(F7, d7)
assert abs(drude7 + weight7.sum() - total7) < 1e-5
assert drude7 / total7 > drude6 / total6
low7 = drude7 + weight7[exc7 < REPULSION / 2].sum()

# --- the same seven sites as an open chain: no flux dependence, sum rule intact
cut = np.ones(7)
cut[-1] = 0.0
F_open = forward_hops(7, 3, cut)
open_shift = (ground(hamiltonian(F_open, d7, 0.3))[0]
              - ground(hamiltonian(F_open, d7))[0])
assert abs(open_shift) < 1e-9
total_open, exc_open, weight_open, _ = absorption(F_open, d7)
assert abs(weight_open.sum() - total_open) < 1e-8
low_open = weight_open[exc_open < REPULSION / 2].sum()
first_open = exc_open[weight_open > 1e-3 * total_open][0]
assert low_open > 0.1 * total_open

# --- on an open chain the current operator is the velocity i[H, X] up to sign
cut6 = np.ones(6)
cut6[-1] = 0.0
F_cut6 = forward_hops(6, 3, cut6).toarray()
H_cut6 = hamiltonian(sp.csr_matrix(F_cut6), d6).toarray()
position = occupations(6, 3) @ np.arange(6)
X = (position[:, None] + position[None, :]).ravel()
velocity = 1j * (H_cut6 * X[None, :] - X[:, None] * H_cut6)
W_cut6 = -1j * HOP * (F_cut6 - F_cut6.T)
assert np.max(abs(velocity + W_cut6)) < 1e-12

# --- second-neighbour hopping: each hop counts with its squared length
HOP2 = 0.3 * HOP
near = F6.toarray().real
far = forward_hops(6, 3, np.ones(6), distance=2).toarray().real


def two_range_hamiltonian(phi):
    forward_part = -HOP * np.exp(1j * phi) * near - HOP2 * np.exp(2j * phi) * far
    return forward_part + forward_part.conj().T + np.diag(REPULSION * d6)


levels2, modes2 = np.linalg.eigh(two_range_hamiltonian(0.0).real)
assert levels2[1] - levels2[0] > 1e-3
g2 = modes2[:, 0]
drude2 = second_derivative(*[np.linalg.eigvalsh(two_range_hamiltonian(n * STEP))[0]
                             for n in range(3)])
elements2 = modes2[:, 1:].T @ ((HOP * (near - near.T) + 2 * HOP2 * (far - far.T)) @ g2)
measured2 = drude2 + np.sum(2 * elements2**2 / (levels2[1:] - levels2[0]))
near_part = 2 * HOP * g2 @ near @ g2
far_part = 2 * HOP2 * g2 @ far @ g2
assert abs(measured2 - near_part - 4 * far_part) < 1e-5
assert abs(measured2 - near_part - far_part) > 1e-3

# --- half-filled rings with closed-shell boundary (sign change for 4 and 8 sites)
fractions = {}
for sites in (4, 6, 8):
    bonds = np.ones(sites)
    if sites % 4 == 0:
        bonds[-1] = -1.0
    F = forward_hops(sites, sites // 2, bonds)
    doubles = double_occupancy(sites, sites // 2)
    _, vector = ground(hamiltonian(F, doubles))
    minus_T = 2 * HOP * np.vdot(vector, F @ vector).real
    fractions[sites] = second_derivative(*flux_energies(F, doubles)) / minus_T
assert fractions[4] > fractions[6] > fractions[8] > 0

# --- four sites without the sign change: negative curvature, sum rule intact
F4 = forward_hops(4, 2, np.ones(4))
d4 = double_occupancy(4, 2)
drude4 = second_derivative(*flux_energies(F4, d4))
total4, _, weight4, _ = absorption(F4, d4)
assert drude4 < 0 and abs(drude4 + weight4.sum() - total4) < 1e-5

# --- plasma energies and effective electron numbers
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10         # eV angstrom
hbar2_over_m = const.hbar**2 / (const.m_e * const.e) * 1e20      # eV angstrom^2
site_volume = SPACING * CROSS_SECTION


def plasma_energy(weight_per_site):
    return np.sqrt(4 * np.pi * coulomb * SPACING**2 * weight_per_site / site_volume)


def electrons_per_site(weight_per_site):
    return SPACING**2 * weight_per_site / hbar2_over_m


# SI road: integral of sigma1 = pi e^2 a^2 <-T> / (2 hbar^2 V) = pi eps0 omega_p^2 / 2
integral_SI = (np.pi * const.e**2 * (SPACING * 1e-10)**2 * total6 / 6 * const.e
               / (2 * const.hbar**2 * site_volume * 1e-30))
plasma_SI = const.hbar * np.sqrt(2 * integral_SI / (np.pi * const.epsilon_0)) / const.e
assert abs(plasma_SI - plasma_energy(total6 / 6)) < 1e-8

print(f"hopping t = {HOP:.1f} eV, repulsion U = {REPULSION:.1f} eV")
print(f"spacing a = {SPACING:.1f} angstrom, cross-section = {CROSS_SECTION:.1f} angstrom^2")
print(f"volume per site = {site_volume:.1f} angstrom^3")
print(f"e^2/(4 pi eps0) = {coulomb:.4f} eV angstrom")
print(f"hbar^2/m_e = {hbar2_over_m:.4f} eV angstrom^2")
print("Weights below are for the whole ring or chain, in eV")
for name, sites, E, drude, total, weight in (
        ("6 sites, 6 electrons", 6, E6, drude6, total6, weight6),
        ("7 sites, 6 electrons", 7, E7, drude7, total7, weight7)):
    print(f"RING {name}")
    for n in range(3):
        print(f"  E0 at phase {n * STEP:.2f} rad per bond = {E[n]:.10f} eV")
    print(f"  Drude weight E0'' = {drude:.5f} eV")
    print(f"  absorption weight = {weight.sum():.5f} eV")
    print(f"  Drude + absorption = {drude + weight.sum():.5f} eV")
    print(f"  minus kinetic energy <-T> = {total:.5f} eV")
    print(f"  Drude fraction = {drude / total:.5f}")
    print(f"  <-T> per site = {total / sites:.5f} eV")
    print(f"  total plasma energy = {plasma_energy(total / sites):.4f} eV")
    print(f"  Drude plasma energy = {plasma_energy(drude / sites):.4f} eV")
    print(f"  effective electrons per site = {electrons_per_site(total / sites):.4f}")
print(f"6-site ring: lowest absorption at {first6:.4f} eV")
print(f"6-site ring: strongest line at {strongest6:.4f} eV, weight {strongest_weight6:.4f} eV")
print(f"6-site ring, U = 0: <-T> = {free_total:.5f} eV, E0'' = {free_drude:.5f} eV")
print(f"Pulse, phase {kick:.3f} rad: initial response = {response[0]:.5f} eV")
print(f"Pulse: time average of response with sine-squared weight = {lasting:.5f} eV")
print(f"Pulse: largest deviation from formula in the first twentieth of the run = {response_error:.1e} eV")
print(f"7-site ring: weight below U/2, Drude included = {low7:.5f} eV")
print(f"7-site open chain: <-T> = {total_open:.5f} eV")
print(f"7-site open chain: absorption weight = {weight_open.sum():.5f} eV")
print(f"7-site open chain: weight below U/2 = {low_open:.5f} eV")
print(f"7-site open chain: first line above 0.1% of weight at {first_open:.4f} eV")
print(f"Second-neighbour hopping t2 = {HOP2:.2f} eV, 6-site ring:")
print(f"  Drude + absorption = {measured2:.5f} eV")
print(f"  <-T1> = {near_part:.5f} eV, <-T2> = {far_part:.5f} eV")
print(f"  <-T1> + 4<-T2> = {near_part + 4 * far_part:.5f} eV")
for sites, fraction in fractions.items():
    print(f"Half filling, closed shell, {sites} sites: Drude fraction = {fraction:.5f}")
print(f"4-site periodic ring: E0'' = {drude4:.5f} eV, absorption = {weight4.sum():.5f} eV")
print(f"4-site periodic ring: <-T> = {total4:.5f} eV")
print("all tests passed")
```

It prints:

```
hopping t = 0.4 eV, repulsion U = 3.2 eV
spacing a = 4.0 angstrom, cross-section = 36.0 angstrom^2
volume per site = 144.0 angstrom^3
e^2/(4 pi eps0) = 14.3996 eV angstrom
hbar^2/m_e = 7.6200 eV angstrom^2
Weights below are for the whole ring or chain, in eV
RING 6 sites, 6 electrons
  E0 at phase 0.00 rad per bond = -0.8192523544 eV
  E0 at phase 0.01 rad per bond = -0.8192407673 eV
  E0 at phase 0.02 rad per bond = -0.8192060457 eV
  Drude weight E0'' = 0.23181 eV
  absorption weight = 1.33845 eV
  Drude + absorption = 1.57026 eV
  minus kinetic energy <-T> = 1.57026 eV
  Drude fraction = 0.14763
  <-T> per site = 0.26171 eV
  total plasma energy = 2.2939 eV
  Drude plasma energy = 0.8814 eV
  effective electrons per site = 0.5495
RING 7 sites, 6 electrons
  E0 at phase 0.00 rad per bond = -1.6058244895 eV
  E0 at phase 0.01 rad per bond = -1.6057387838 eV
  E0 at phase 0.02 rad per bond = -1.6054817073 eV
  Drude weight E0'' = 1.71418 eV
  absorption weight = 0.59669 eV
  Drude + absorption = 2.31087 eV
  minus kinetic energy <-T> = 2.31087 eV
  Drude fraction = 0.74179
  <-T> per site = 0.33012 eV
  total plasma energy = 2.5763 eV
  Drude plasma energy = 2.2189 eV
  effective electrons per site = 0.6932
6-site ring: lowest absorption at 2.9796 eV
6-site ring: strongest line at 2.9796 eV, weight 1.1006 eV
6-site ring, U = 0: <-T> = 3.20000 eV, E0'' = 3.20000 eV
Pulse, phase 0.001 rad: initial response = 1.57026 eV
Pulse: time average of response with sine-squared weight = 0.23181 eV
Pulse: largest deviation from formula in the first twentieth of the run = 3.8e-05 eV
7-site ring: weight below U/2, Drude included = 1.71418 eV
7-site open chain: <-T> = 1.98879 eV
7-site open chain: absorption weight = 1.98879 eV
7-site open chain: weight below U/2 = 1.29327 eV
7-site open chain: first line above 0.1% of weight at 0.2448 eV
Second-neighbour hopping t2 = 0.12 eV, 6-site ring:
  Drude + absorption = 1.59768 eV
  <-T1> = 1.56779 eV, <-T2> = 0.00747 eV
  <-T1> + 4<-T2> = 1.59768 eV
Half filling, closed shell, 4 sites: Drude fraction = 0.47190
Half filling, closed shell, 6 sites: Drude fraction = 0.14763
Half filling, closed shell, 8 sites: Drude fraction = 0.04099
4-site periodic ring: E0'' = -0.62320 eV, absorption = 1.56726 eV
4-site periodic ring: <-T> = 0.94407 eV
all tests passed
```
